# Exact midpoint formula for the Hartree-Fock orbital-interaction energy: a program that tests the result

```python
"""
Result under test: for Hartree-Fock energies at fixed nuclei and fixed basis,
    E[P1] - E[P0] = Tr[ D F((P0 + P1)/2) ],   D = P1 - P0,   without remainder.
P0: density matrix of the frozen, orthonormalized fragment orbitals
P1: density matrix of the complex;  F(P) = h + G(P): Fock matrix, G linear in P
S: overlap matrix.  Example: CuCO+ from Cu+ and CO, all on the z axis.
Energies in hartree, lengths in bohr, unless a label says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import block_diag
from pyscf import gto, scf, mp, dft

KJMOL = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1000
CO_LENGTH = 2.1
MAIN_DISTANCE = 3.8


def trace(a, b):
    return float(np.einsum("ij,ji->", a, b).real)


# ---- Test in full Fock space: energies as expectation values of operators ----
def fock_space_test():
    rng = np.random.default_rng(7)
    n, electrons = 6, 3

    def crand(*shape):
        return rng.normal(size=shape) + 1j * rng.normal(size=shape)

    h = crand(n, n)
    h = h + h.conj().T
    w = crand(n, n, n, n)
    w = w - w.transpose(1, 0, 2, 3)
    w = w - w.transpose(0, 1, 3, 2)
    w = (w + w.transpose(2, 3, 0, 1).conj()) / 4
    lower, sign, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
    ann = []
    for p in range(n):
        op = np.eye(1)
        for q in range(n):
            op = np.kron(op, sign if q < p else lower if q == p else one)
        ann.append(op)
    cre = [a.T for a in ann]
    ham = np.zeros((2**n, 2**n), complex)
    for p in range(n):
        for q in range(n):
            ham += h[p, q] * cre[p] @ ann[q]
            inner = sum(w[p, q, r, s] * ann[s] @ ann[r]
                        for r in range(n) for s in range(n))
            ham += 0.25 * cre[p] @ cre[q] @ inner
    assert np.allclose(ham, ham.conj().T)
    energies, densities = [], []
    for _ in range(2):
        orb = np.linalg.qr(crand(n, electrons))[0]
        psi = np.zeros(2**n, complex)
        psi[0] = 1
        for i in range(electrons):
            psi = sum(orb[p, i] * cre[p] for p in range(n)) @ psi
        energies.append(np.vdot(psi, ham @ psi).real)
        densities.append(orb @ orb.conj().T)

    def fock(g):
        return h + np.einsum("pqrs,sq->pr", w, g)

    change = densities[1] - densities[0]
    direct = energies[1] - energies[0]
    middle = trace(change, fock((densities[0] + densities[1]) / 2))
    start = trace(change, fock(densities[0]))
    assert abs(direct - middle) < 1e-10
    assert abs(direct - start) > 1e-3
    return direct, middle, start, np.linalg.norm(change)


# ---- Symbolic remainders of the midpoint and Simpson rules ----
def polynomial_test():
    x = sp.symbols("x")
    c = sp.symbols("c0:6")
    energy = sum(c[k] * x**k for k in range(6))
    slope = sp.diff(energy, x)
    half = sp.Rational(1, 2)
    exact = energy.subs(x, 1) - energy.subs(x, 0)
    third = sp.diff(energy, x, 3).subs(x, half)
    fifth = sp.diff(energy, x, 5).subs(x, half)
    mid_rest = exact - slope.subs(x, half)
    simpson = (slope.subs(x, 0) + 4 * slope.subs(x, half) + slope.subs(x, 1)) / 6
    assert sp.expand(mid_rest - third / 24 - fifth / 1920) == 0
    assert sp.expand(exact - simpson + fifth / 2880) == 0


# ---- Molecular calculations ----
def run_scf(mol, dm0=None, eri=None, hcore=None):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    if eri is not None:
        mf._eri = eri
    if hcore is not None:
        mf.get_hcore = lambda *args: hcore
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def molecule(symbols, positions, basis, charge):
    atoms = [[s, (0.0, 0.0, z)] for s, z in zip(symbols, positions)]
    return gto.M(atom=atoms, unit="Bohr", basis=basis, charge=charge, verbose=0)


def magnetic_numbers(mol):
    numbers = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        order = [1, -1, 0] if l == 1 else list(range(-l, l + 1))
        numbers += order * mol.bas_nctr(shell)
    return np.array(numbers)


def analyse(basis, distance):
    z = [0.0, distance, distance + CO_LENGTH]
    mol = molecule(["Cu", "C", "O"], z, basis, 1)
    metal = run_scf(molecule(["Cu"], z[:1], basis, 1))
    ligand = run_scf(molecule(["C", "O"], z[1:], basis, 0))
    eri = mol.intor("int2e", aosym="s8")
    S = mol.intor("int1e_ovlp")
    occ = block_diag(metal.mo_coeff[:, metal.mo_occ > 0],
                     ligand.mo_coeff[:, ligand.mo_occ > 0])
    P0 = 2 * occ @ np.linalg.inv(occ.T @ S @ occ) @ occ.T
    assert abs(trace(P0, S) - mol.nelectron) < 1e-8
    assert np.allclose(P0 @ S @ P0, 2 * P0, atol=1e-7)
    full = run_scf(mol, dm0=P0, eri=eri)
    P1 = np.array(full.make_rdm1())
    D = P1 - P0
    h = full.get_hcore()

    def G(P):
        return np.asarray(full.get_veff(mol, P))

    F0, Fm, F1 = (h + G(P) for P in (P0, (P0 + P1) / 2, P1))
    E0, E1 = full.energy_tot(dm=P0), full.energy_tot(dm=P1)
    r = dict(mol=mol, metal=metal, ligand=ligand, full=full, eri=eri, S=S,
             P0=P0, P1=P1, D=D, Fm=Fm, E0=E0, E1=E1, direct=E1 - E0,
             middle=trace(D, Fm), start=trace(D, F0), end=trace(D, F1),
             curvature=0.5 * trace(D, G(D)),
             frozen=E0 - metal.e_tot - ligand.e_tot,
             total=E1 - metal.e_tot - ligand.e_tot)
    assert abs(r["direct"] - r["middle"]) < 1e-8
    assert abs(r["direct"] - r["start"] - r["curvature"]) < 1e-8
    assert abs(r["direct"] - r["end"] + r["curvature"]) < 1e-8
    assert abs(r["curvature"]) > 1e-4
    return r


def symmetry_parts(r):
    """Energy, metal population change and leading pair for each symmetry."""
    s, u = np.linalg.eigh(r["S"])
    root, inverse_root = (u * np.sqrt(s)) @ u.T, (u / np.sqrt(s)) @ u.T
    D = root @ r["D"] @ root
    F = inverse_root @ r["Fm"] @ inverse_root
    m = magnetic_numbers(r["mol"])
    on_metal = np.arange(len(m)) < r["mol"].aoslice_by_atom()[0][3]
    parts = {}
    for k in sorted(set(m)):
        idx = np.where(m == k)[0]
        block = np.ix_(idx, idx)
        v, vec = np.linalg.eigh(D[block])
        assert np.max(np.abs(v + v[::-1])) < 1e-6
        e = v * np.einsum("ik,ij,jk->k", vec, F[block], vec)
        parts[k] = dict(energy=e.sum(), v=v[-1], pair=e[0] + e[-1],
                        metal=np.diag(D)[idx][on_metal[idx]].sum())
    assert abs(sum(p["energy"] for p in parts.values()) - r["direct"]) < 1e-7
    assert abs(parts[1]["energy"] - parts[-1]["energy"]) < 1e-6
    # The midpoint is not idempotent; its defect follows from the density change.
    p0, p1 = (root @ r[key] @ root / 2 for key in ("P0", "P1"))
    pm = (p0 + p1) / 2
    assert np.allclose(pm @ pm - pm, -(p1 - p0) @ (p1 - p0) / 4, atol=1e-7)
    return parts, np.trace(pm - pm @ pm)


def local_functional(r):
    """Midpoint and Simpson remainders of a nonlinear density functional."""
    mol, D, Pm = r["mol"], r["D"], (r["P0"] + r["P1"]) / 2
    grids = dft.gen_grid.Grids(mol)
    grids.level = 2
    grids.build()
    ni = dft.numint.NumInt()

    def xc(P):
        _, energy, potential = ni.nr_rks(mol, grids, "lda,vwn", P)
        return float(energy), np.asarray(potential)

    vm = xc(Pm)[1]

    def remainder(t):
        return (xc(Pm + t * D / 2)[0] - xc(Pm - t * D / 2)[0]
                - t * trace(D, vm))

    e0, v0 = xc(r["P0"])
    e1, v1 = xc(r["P1"])
    midpoint = remainder(1.0)
    simpson = e1 - e0 - trace(D, v0 + 4 * vm + v1) / 6
    order = np.log2(abs(remainder(0.25) / remainder(0.125)))
    assert abs(midpoint) > 1e-7
    assert abs(order - 3) < 0.3
    assert abs(simpson) < abs(midpoint)
    return midpoint, simpson, order


def neglected_effects(r, basis):
    """Superposition error, MP2 binding contribution, relativistic shift."""
    z = [0.0, MAIN_DISTANCE, MAIN_DISTANCE + CO_LENGTH]
    nm = r["metal"].mol.nao
    n = r["mol"].nao
    start_metal, start_ligand = np.zeros((n, n)), np.zeros((n, n))
    start_metal[:nm, :nm] = r["metal"].make_rdm1()
    start_ligand[nm:, nm:] = r["ligand"].make_rdm1()
    gm = molecule(["Cu", "ghost-C", "ghost-O"], z, basis, 1)
    gl = molecule(["ghost-Cu", "C", "O"], z, basis, 0)
    assert gm.nao == n and gl.nao == n
    metal = run_scf(gm, start_metal, r["eri"])
    ligand = run_scf(gl, start_ligand, r["eri"])
    bsse = (r["metal"].e_tot + r["ligand"].e_tot
            - metal.e_tot - ligand.e_tot)
    assert bsse > -1e-8
    # Frozen cores: Cu 1s 2s 2p (5 orbitals), C 1s and O 1s (2 orbitals).
    corr = [mp.MP2(mf, frozen=k).kernel()[0]
            for mf, k in ((r["full"], 7), (metal, 5), (ligand, 2))]
    rel = []
    for mf in (r["full"], r["metal"], r["ligand"]):
        hx = scf.RHF(mf.mol).sfx2c1e().get_hcore()
        rel.append(run_scf(mf.mol, np.array(mf.make_rdm1()), mf._eri, hx).e_tot)
    return bsse, corr[0] - corr[1] - corr[2], rel[0] - rel[1] - rel[2] - r["total"]


def show(label, value, unit="hartree", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


direct, middle, start, size = fock_space_test()
polynomial_test()
print("Random Hamiltonian, 3 electrons in 6 spin orbitals")
show("norm of density change", size, "", 4)
show("energy change, operators", direct, "(model units)")
show("trace, midpoint Fock", middle, "(model units)")
show("trace, initial Fock", start, "(model units)")

scan = {d: analyse("def2-svp", d) for d in (3.4, MAIN_DISTANCE, 4.4)}
print("CuCO+ RHF/def2-SVP scan, energies in hartree")
print("R/bohr  E_orb direct  midpoint   initial F   E_int")
for d, q in scan.items():
    print(f"{d:.1f} {q['direct']:.6f} {q['middle']:.6f} "
          f"{q['start']:.6f} {q['total']:.6f}")

small = scan[MAIN_DISTANCE]
big = analyse("def2-tzvp", MAIN_DISTANCE)
parts, defect = symmetry_parts(big)
small_parts, _ = symmetry_parts(small)
print("CuCO+ RHF/def2-TZVP")
show("Cu-C distance", MAIN_DISTANCE, "bohr", 1)
show("C-O distance", CO_LENGTH, "bohr", 1)
print("basis functions:", big["mol"].nao, " electrons:", big["mol"].nelectron)
show("E of frozen reference", big["E0"])
show("E of complex", big["E1"])
show("frozen-step energy", big["frozen"])
show("E_orb, energy difference", big["direct"], digits=8)
show("E_orb, midpoint trace", big["middle"], digits=8)
print(f"absolute mismatch: {abs(big['direct'] - big['middle']):.1e} hartree")
show("trace with initial Fock", big["start"])
show("trace with final Fock", big["end"])
show("half Tr[D G(D)]", big["curvature"])
show("interaction energy", big["total"])
show("E_orb", big["direct"] * KJMOL, "kJ/mol", 1)
show("interaction energy", big["total"] * KJMOL, "kJ/mol", 1)
show("midpoint idempotency defect, per spin", defect, "", 5)
show("sigma part of E_orb", parts[0]["energy"])
show("pi part of E_orb, both components", 2 * parts[1]["energy"])
rest = sum(p["energy"] for k, p in parts.items() if abs(k) > 1)
show("delta and higher part", rest)
for name, k in (("sigma", 0), ("one pi component", 1)):
    show(f"leading pair eigenvalue, {name}", parts[k]["v"], "electrons", 4)
    show(f"leading pair energy, {name}", parts[k]["pair"])
for name, data in (("TZVP", parts), ("SVP", small_parts)):
    show(f"Loewdin Cu gain, sigma, {name}", data[0]["metal"], "electrons", 4)
    show(f"Loewdin Cu gain, pi, {name}",
         data[1]["metal"] + data[-1]["metal"], "electrons", 4)
show("E_orb shift, SVP to TZVP", big["direct"] - small["direct"])
show("E_int shift, SVP to TZVP", big["total"] - small["total"])

midpoint, simpson, order = local_functional(small)
print("Local density functional on the SVP densities")
print(f"midpoint remainder: {midpoint:.3e} hartree")
print(f"Simpson remainder: {simpson:.3e} hartree")
show("observed order of midpoint remainder", order, "", 3)

bsse, correlation, relativity = neglected_effects(big, "def2-tzvp")
print("Neglected effects on the TZVP interaction energy")
show("basis-set superposition error", bsse)
show("MP2 correlation contribution, counterpoise-corrected", correlation)
show("scalar-relativistic shift", relativity)
print("all assertions hold")
```

Printed output:

```
Random Hamiltonian, 3 electrons in 6 spin orbitals
norm of density change: 1.5663
energy change, operators: 3.330635 (model units)
trace, midpoint Fock: 3.330635 (model units)
trace, initial Fock: 3.790033 (model units)
CuCO+ RHF/def2-SVP scan, energies in hartree
R/bohr  E_orb direct  midpoint   initial F   E_int
3.4 -0.048758 -0.048758 -0.026104 -0.007186
3.8 -0.032872 -0.032872 -0.016106 -0.023871
4.4 -0.020124 -0.020124 -0.009729 -0.025612
CuCO+ RHF/def2-TZVP
Cu-C distance: 3.8 bohr
C-O distance: 2.1 bohr
basis functions: 107  electrons: 42
E of frozen reference: -1751.462536 hartree
E of complex: -1751.496410 hartree
frozen-step energy: 0.010792 hartree
E_orb, energy difference: -0.03387464 hartree
E_orb, midpoint trace: -0.03387464 hartree
absolute mismatch: 2.8e-12 hartree
trace with initial Fock: -0.017535 hartree
trace with final Fock: -0.050214 hartree
half Tr[D G(D)]: -0.016339 hartree
interaction energy: -0.023083 hartree
E_orb: -88.9 kJ/mol
interaction energy: -60.6 kJ/mol
midpoint idempotency defect, per spin: 0.01375
sigma part of E_orb: -0.023819 hartree
pi part of E_orb, both components: -0.010067 hartree
delta and higher part: 0.000012 hartree
leading pair eigenvalue, sigma: 0.2559 electrons
leading pair energy, sigma: -0.016448 hartree
leading pair eigenvalue, one pi component: 0.1149 electrons
leading pair energy, one pi component: -0.004863 hartree
Loewdin Cu gain, sigma, TZVP: 0.0632 electrons
Loewdin Cu gain, pi, TZVP: -0.0163 electrons
Loewdin Cu gain, sigma, SVP: 0.1011 electrons
Loewdin Cu gain, pi, SVP: -0.0241 electrons
E_orb shift, SVP to TZVP: -0.001003 hartree
E_int shift, SVP to TZVP: 0.000788 hartree
Local density functional on the SVP densities
midpoint remainder: 1.824e-05 hartree
Simpson remainder: -4.598e-07 hartree
observed order of midpoint remainder: 3.001
Neglected effects on the TZVP interaction energy
basis-set superposition error: 0.000375 hartree
MP2 correlation contribution, counterpoise-corrected: -0.030140 hartree
scalar-relativistic shift: -0.003668 hartree
all assertions hold
```
